\section*{Iterated sector decomposition of Feynman parameter integrals: termination and numerical checks, part 1}

(Sections cited here and not found follow in the second part.)

\subsection{The result}

Take an $L$-loop scalar integral with $n$ lines, positive integer indices $\nu_j$ and $N=\sum_j\nu_j$, in $d=4-2\epsilon$ dimensions, with Symanzik polynomials $U$ and $F$ whose coefficients are all non-negative. Three statements hold. First, if the parameter integral converges in some open domain of complex $d$ and $\nu_j$, and the iterated splitting of the parameter domain stops, the integral is, up to the constant $1/\prod_j\Gamma(\nu_j)$, a Gamma function times a finite sum of sector integrals
\begin{equation}
I_{\rm sec}=\int_{[0,1]^{n-1}}\prod_i dt_i\,t_i^{\,a_i+b_i\epsilon}\;f(t,\epsilon),
\label{eq:sector}
\end{equation}
with integer $a_i,b_i$ and $f$ positive and analytic on the closed cube; every Laurent coefficient in $\epsilon$ is then a convergent integral, provided $b_i\neq0$ whenever $a_i\le-1$. Second, the rule ``split on a smallest set of variables on which the polynomial vanishes'' leaves ties, and with a lexicographic tie-break, in the numbering of lines used below, it never stops on the on-shell two-loop rainbow of the electron self-energy. Third, a rule that compares pairs of monomials always stops. For the scalar rainbow defined below the method gives
\begin{equation}
m^{2+4\epsilon}R(1,1,2,1)=-\frac{0.5}{\epsilon^2}-\frac{0.422784335}{\epsilon}-5.291081761-16.693822868\,\epsilon+O(\epsilon^2).
\label{eq:main}
\end{equation}
The integrals carry no charge, so the electromagnetic unit system plays no part; we set $\hbar=c=1$ and measure everything in powers of a mass.

\subsection{The parameter integral}

The measure is $d^dk/\pi^{d/2}$ per loop and the propagators are Euclidean, $D_j=q_j^2+m_j^2$; an on-shell electron has $p^2=-m^2$. Write $D_j^{-\nu_j}=\Gamma(\nu_j)^{-1}\int_0^\infty d\alpha_j\,\alpha_j^{\nu_j-1}e^{-\alpha_jD_j}$ and collect the exponent as $\sum_j\alpha_jD_j=k^{T}Mk+2Q^{T}k+J$, with $k$ the column of loop momenta. Shifting $k\to k-M^{-1}Q$ completes the square, and the Gaussian integral gives $(\det M)^{-d/2}\exp[-(J-Q^TM^{-1}Q)]=U^{-d/2}e^{-F/U}$, with
\begin{equation}
U=\det M,\qquad F=UJ-Q^{T}\,\mathrm{adj}(M)\,Q .
\end{equation}
Since $M,Q,J$ are linear in $\alpha$, $U$ and $F$ are homogeneous of degree $L$ and $L+1$. Put $\alpha_j=\eta x_j$ with $\sum_jx_j=1$; the Jacobian is $\eta^{n-1}$, and $\int_0^\infty d\eta\,\eta^{N-Ld/2-1}e^{-\eta F/U}=\Gamma(N-Ld/2)(F/U)^{Ld/2-N}$. Hence
\begin{align}
G&=\frac{\Gamma(N-Ld/2)}{\prod_j\Gamma(\nu_j)}\,I,\qquad
I=\int d^nx\,\delta\Big(1-\sum_jx_j\Big)\prod_jx_j^{\nu_j-1}\,U^{c_U}F^{c_F},\nonumber\\
c_U&=N-(L+1)\tfrac d2,\qquad c_F=L\tfrac d2-N .
\label{eq:param}
\end{align}
At $d=4-2\epsilon$ both exponents are an integer plus an integer multiple of $\epsilon$. With non-negative coefficients $U$ and $F$ vanish only on the boundary, where some $x_j$ go to zero. A singularity overlaps when the polynomial, like $x_1+x_2$, vanishes only as several variables vanish together, so that no power of one variable can be split off.

\subsection{Primary sectors and the iteration}

Divide the domain by which $x_l$ is largest, and there put $x_j=x_lt_j$ with $t_j\in[0,1]$ for $j\ne l$. The measure is $x_l^{n-1}dx_l\,d^{n-1}t$. The integrand has degree $N-n+Lc_U+(L+1)c_F=-n$, so $x_l$ enters only through $\int dx_l\,x_l^{-1}\delta(1-x_l\sigma)=1$, with $\sigma=1+\sum_jt_j$. A primary sector is thus the integrand at $x_l=1$ on the unit cube.

If a polynomial has no constant term after its common monomial is pulled out, choose a set $\mathcal C$ of variables and divide the cube by which member $t_k$ of $\mathcal C$, the pivot, is largest. In that piece substitute $t_i\to t_kt_i$ for $i\in\mathcal C'=\mathcal C\setminus\{k\}$, which maps it onto the unit cube. Each substitution brings a Jacobian $t_k$, so
\begin{equation}
a_k\to a_k+\sum_{i\in\mathcal C'}(a_i+1),\qquad b_k\to b_k+\sum_{i\in\mathcal C'}b_i,\qquad e_k\to e_k+\sum_{i\in\mathcal C'}e_i ,
\label{eq:blowup}
\end{equation}
where $e$ is the exponent vector of any monomial of $U$ or $F$. The common monomial is pulled out again and, raised to $c_U$ or $c_F$, added to $a$ and $b$. A constant term survives every later step. When both polynomials have one, each is bounded below by it on the cube, and (\ref{eq:sector}) holds. The numerical check asserts, in exact fractions, that the sector volumes add up to the number of primary sectors.

In a finished sector $x_j=\prod_it_i^{\,r_{ij}}$ with non-negative integer vectors $r_i\neq0$ and $r_{il}=0$. Each step preserves $\prod dt/t$, so the exponent of $t_i$ is $\omega_i-1$ with
\begin{equation}
\omega_i=r_i\cdot\nu+c_U\min_{e\in U}r_i\cdot e+c_F\min_{e\in F}r_i\cdot e=a_i+1+b_i\epsilon .
\label{eq:omega}
\end{equation}
This is the power counting of the scaling $x_j\sim\lambda^{r_{ij}}$.

\subsection{Extracting the poles}

A sector converges when all $\mathrm{Re}\,\omega_i>0$. If ultraviolet poles ($b>0$) and infrared poles ($b<0$) coexist, no $\epsilon$ achieves this, and $I$ is defined by continuation in $d$ and the $\nu_j$ together. For the graphs treated here a starting domain exists. Take $c_F=0$, so $c_U=-N/L$, and $\nu=(N/L)\,\bar e$ with $\bar e$ the average exponent vector of $U$. Then $\omega_i=(N/L)(r_i\cdot\bar e-\min_e r_i\cdot e)$, which is positive unless $r_i\cdot e$ is the same for all monomials of $U$. For the three graphs below, comparing monomials that differ in one variable shows that this would need all entries of $r_i$ equal, which $r_{il}=0$, $r_i\ne0$ forbids. There are finitely many $\omega_i$, so they stay positive in a neighbourhood.

One integration by parts, whose boundary term at $t=0$ vanishes for $\mathrm{Re}\,\omega>0$, gives
\begin{equation}
\int_0^1dt\,t^{\omega-1}f(t)=\frac{1}{\omega}\Big[f(1)-\int_0^1dt\,t^{\omega}f'(t)\Big].
\label{eq:ibp}
\end{equation}
The right side converges for $\mathrm{Re}\,\omega>-1$. Repeating it shows that each sector is meromorphic with poles only on the hyperplanes $\omega_i=0,-1,-2,\dots$, and the sum of sectors continues $I$. The line of integer $\nu$ and $d=4-2\epsilon$ lies inside such a hyperplane exactly when $b_i=0$ and $a_i\le-1$; otherwise each sector can be restricted to the line separately. This is the proviso, and the program asserts it for each sector it integrates. It can be broken by splitting too far: in $t_3^{-1-2\epsilon}t_4^{-1+\epsilon}$, which occurs in the rainbow, two needless steps $t_4\to t_3t_4$ turn the first factor into $t_3^{-1-\epsilon}$ and then $t_3^{-1}$, which $\epsilon$ does not regulate.

For $a\le-2$ we apply (\ref{eq:ibp}) until $a=-1$; the factor $1/\omega=1/(a+1+b\epsilon)$ is a geometric series in $\epsilon$, and the derivative of a polynomial enters with a non-negative integer power, so its zeros are harmless. For $a=-1$, adding and subtracting $f(0)$ gives
\begin{equation}
\int_0^1dt\,t^{-1+b\epsilon}f=\frac{f(0)}{b\epsilon}+\sum_{r\ge0}\frac{(b\epsilon)^r}{r!}\int_0^1dt\,\frac{\ln^rt}{t}\,[f(t)-f(0)] .
\end{equation}
For several variables let $\mathcal P$ be the set with $a_i=-1$ and let $\Pi_i$ set $t_i=0$. Expanding $1=\prod_{i\in \mathcal P}[\Pi_i+(1-\Pi_i)]$ yields
\begin{equation}
I_{\rm sec}=\sum_{D\subseteq \mathcal P}\prod_{i\in D}\frac1{b_i\epsilon}\int\prod_{i\notin D}dt_i\,t_i^{a_i+b_i\epsilon}\sum_{Z\subseteq \mathcal P\setminus D}(-1)^{|Z|}f\big|_{t_{D\cup Z}=0}.
\label{eq:multi}
\end{equation}
The inner sum is $\prod(1-\Pi_i)f$, the integral of a mixed derivative over the box with edges $t_i$, hence bounded by a constant times $\prod t_i$; the integrals converge at $\epsilon=0$. With $f=f_0e^{\epsilon\ell}$, where $\ell$ collects the logarithms of the polynomials, each term contributes $f_0(\ell+\sum_{i\notin D}b_i\ln t_i)^r/r!$ at order $\epsilon^{r-|D|}$.

Taylor subtraction, $\sum_jf^{(j)}(0)/[j!\,(j+\omega)]$ plus the integral of the remainder, agrees with (\ref{eq:ibp}) for $\mathrm{Re}\,\omega>0$ and so is the same continuation. For $f=1/(1+t)$ the geometric series, with even and odd terms paired, gives
\begin{equation}
\sum_{k\ge0}\frac{(-1)^k}{k+\omega}=\frac12\sum_{j\ge0}\Big[\frac1{j+\frac\omega2}-\frac1{j+\frac{\omega+1}2}\Big]=\frac12\Big[\psi\big(\tfrac{\omega+1}2\big)-\psi\big(\tfrac\omega2\big)\Big].
\end{equation}
At $\omega=-2+2\epsilon$ the term $k=2$ is $0.5/\epsilon$ and the rest gives $-\frac12+1-\ln2=-0.193147$ at order $\epsilon^0$. The program asserts that (\ref{eq:ibp}) with quadrature reproduces this series through $\epsilon^2$, and that Taylor subtraction at $\epsilon=0.1$ gives the digamma value $5.136012308$.

\subsection{A rule that loops forever}

The rainbow has an outer photon $D_1=k^2$, an inner photon $D_2=(k-l)^2$, an outer electron $D_3=(k+p)^2+m^2$ and an inner electron $D_4=(l+p)^2+m^2$. The diagram contains $D_3$ twice, so its scalar integral without numerators is $R(1,1,2,1)$. On shell $J=0$, $Q=p\,(x_3,x_4)^T$, $M_{11}=x_1+x_2+x_3$, $M_{22}=x_2+x_4$, $M_{12}=-x_2$, and so
\begin{align}
U&=(x_1+x_3)(x_2+x_4)+x_2x_4,\nonumber\\
F/m^2&=x_3^2(x_2+x_4)+2x_2x_3x_4+x_4^2(x_1+x_2+x_3)\nonumber\\
&=x_2(x_3+x_4)^2+x_3x_4(x_3+x_4)+x_1x_4^2 .
\end{align}
Set $m=1$, $x_1=1$, keep the names $x_j$ for the rescaled variables, and define
\begin{equation}
F_s=x_4^2+x_2(x_3+x_4)^2+x_2^{\,s}\,x_3x_4(x_3+x_4),\qquad F_0=F .
\end{equation}
A polynomial vanishes on a set $\mathcal C$ when each monomial contains a member of $\mathcal C$. The terms $x_2$ and $x_4$ of $U$ force $\{2,4\}$ as the first set. With pivot $x_2$, that is $x_4\to x_2x_4$, $U$ acquires a constant term and
\begin{equation}
F_s\to x_2F_s',\qquad F_s'=(x_3+x_2x_4)^2+x_2x_4^2+x_2^{\,s}x_3x_4(x_3+x_2x_4).
\end{equation}
In $F_s'$ the term $x_3^2$ demands variable 3 and $x_2x_4^2$ demands 2 or 4; both $\{2,3\}$ and $\{3,4\}$ meet every monomial. The lexicographic choice is $\{2,3\}$, and the pivot $x_2$, $x_3\to x_2x_3$, gives
\begin{equation}
F_s'\to x_2^2(x_3+x_4)^2+x_2x_4^2+x_2^{\,s+2}x_3x_4(x_3+x_4)=x_2F_{s+1}.
\end{equation}
In $F_{s+1}$ the term $x_4^2$ demands 4 and $x_2x_3^2$ demands 2 or 3, so the lexicographic choice is $\{2,4\}$ again. By induction the branch with pivot $x_2$ passes through $F_1,F_2,\dots$, none of which has a constant term. The two steps compose to $(x_3,x_4)\to x_2(x_3,x_4)$, and the first two terms of $F_s$ are homogeneous of degree two in $(x_3,x_4)$, so they reproduce themselves: $F$ vanishes to second order along the whole line $x_3=x_4=0$, and the chosen sets never compare $x_3$ with $x_4$. The program asserts the alternation of sets and the form of $F_s$ for twelve cycles, and that the recursion reaches its depth limit of 60.

Cutting the loop off is a poor remedy. After $s$ cycles the unresolved region is $x_3,x_4\le x_2^{\,s}$, of volume $\int_0^1x_2^{2s}dx_2=1/(2s+1)$, that is $1/3$, $1/5$ and $1/25$ for $s=1,2,12$. For $R(1,1,2,1)$ the integrand is $x_3U^{-1+3\epsilon}F^{-1-2\epsilon}$. At $\epsilon=0$ the Jacobian $x_2^{2s}$, the factor $x_2^s$ from $x_3$, and $U=x_2\tilde U$, $F=x_2^{2s}F_s$ leave $x_2^{\,s-1}x_3/(\tilde UF_s)$. On the cube $\tilde U=(1+x_2^sx_3)(1+x_2^{s-1}x_4)+x_2^sx_4\le5$ and $F_s\le7$, so the dropped piece is at least $1/(70s)$: it falls no faster than $1/s$.

The loop belongs to the tie-break. Choosing among the smallest sets the one that pulls out the highest power (the degree rule, with remaining ties broken lexicographically) picks $\{3,4\}$ for $F_0'$, since it extracts a square, and finishes the rainbow in 16 sectors. No proof is given here that the degree rule stops in general.

\subsection{A rule that always stops}

Call a monomial of the polynomial minimal if no other monomial of it divides it. If there is only one, it divides all others and becomes the constant term. Otherwise two minimal monomials have an exponent difference $w=e-e'$ with $\min w<0<\max w$. Let $\Lambda=\max w-\min w$ and let $\kappa$ be the number of entries equal to $\max w$ or $\min w$. The pair rule, Zeillinger's strategy in a form that uses only divisibility, takes the pair with lexicographically least $(\Lambda,\kappa)$ and splits on $\mathcal C=\{k,k'\}$ with $w_k=\min w$, $w_{k'}=\max w$.

Let $\rho$ be the number of minimal monomials; the claim is that $(\rho,\Lambda,\kappa)$ falls lexicographically at each step. The map (\ref{eq:blowup}) is invertible and acts on differences in the same way, and pulling out a monomial leaves differences unchanged. A difference with non-negative entries keeps them, so divisibility persists and $\rho$ cannot rise. If $\rho$ stays the same, the minimal monomials are the same ones and the chosen pair is still available. Its pivot entry has become $\min w+\max w$, strictly between the extremes, and no other entry has changed. If the pivot was the only entry at its extreme, $\Lambda$ falls; otherwise $\Lambda$ is unchanged and $\kappa$ falls by one. A lexicographically decreasing sequence of triples of non-negative integers is finite, so each branch ends, first for $U$ and then for $F$, and a binary tree without infinite branches is finite. The proof bounds neither the number of sectors nor the $b_i$, so the proviso must still be checked. The program asserts the fall of the triple along 300 random branches for random polynomials in three variables; the longest took 8 steps.

We have reduced the parameter integral to sectors whose poles in $\epsilon$ can be extracted, shown that the lexicographic rule loops forever on the rainbow, and proved that the pair rule always stops. What remains is to estimate the quadrature errors, derive independent reference values, and work through the box, sunrise and rainbow, including the result (\ref{eq:main}).
